**Adiabatic Kohn-Sham energy flux in a periodic cell**

The program tests the five-term Marcolongo-Umari-Baroni flux J = J_KS + J_H + J'_0 + J_0 + J_XC on a one-dimensional, self-consistent model chain. Here J_KS = 2 Σ_v ⟨ξ_v|(H+ε_v)|P_c φ̇_v⟩, where φ_v and ε_v are the occupied orbitals and energies, P_c projects onto empty states, and ξ_v = P_c xφ_v is obtained from a Sternheimer equation. For an isolated molecule it asserts that the five terms agree with the time derivative of the first moment of the energy density; both print as 0.226377 in units of 10⁻³ hartree bohr per atomic unit of time. For the bulk it asserts agreement between the periodic flux per cell, 0.107598, and the growth of the flux when a finite chain gains one molecule, 0.107754, within 10⁻³ of the largest term. It also asserts that ξ_v matches the k-derivative of the occupied projector, that the orbital response matches the time-differenced projector, and that a sawtooth coordinate gives a cut-dependent J_KS. A separate three-dimensional quadrature tests the Coulomb Hartree identity. As the inverse screening length μ decreases, J'_0 and J_0 grow roughly as 1/μ², while the total extrapolates to the Coulomb value computed separately for the same eight-cell supercell, 0.155392.

## Check in Python

```python
"""
Result under test: the adiabatic Kohn-Sham energy flux J = integral of x * de/dt
equals J_KS + J_H + J'_0 + J_0 + J_XC, where in a periodic cell
  J_KS = 2 sum_v <xi_v|(H + eps_v)|phidot_v>,
  (H - eps_v) xi_v = P_c [H, x] phi_v = -P_c dphi_v/dx   (Sternheimer equation).
Symbols: phi_v, eps_v occupied orbitals and energies; P occupied projector,
P_c = 1 - P; phidot_v = P_c d(phi_v)/dt; xi_v = P_c x phi_v; n density.
Model: one-dimensional chain of two-ion molecules, atomic units.
Interaction y(x) = STRENGTH/(2 mu) exp(-mu|x|), i.e. STRENGTH/(q^2 + mu^2).
mu = 0 means the Coulomb limit of a neutral cell, with q = 0 dropped.
Functional: n*eps_xc = -LOCAL n^2/2 + GRAD (dn/dx)^2 / (2 (1+n)).
Each ion carries the constant self-energy Z^2 y(0)/2, which sets its energy zero.
"""
from types import SimpleNamespace as Bag
import numpy as np
from scipy.linalg import eigh
from scipy.special import erf
from scipy.constants import physical_constants

STRENGTH, LOCAL, GRAD = 4.0, 1.0, 0.2
SPACING, CELL, DT = 0.25, 5.0, 1.0
CHARGE = np.array([1.2, 0.8])
WIDTH = np.array([0.5, 0.7])
MASS = np.array([2000.0, 4000.0])
VELOCITY = np.array([1.0e-3, -0.4e-3])
POSITION = np.array([1.75, 3.25])


def make_chain(cells, margin):
    """Chain of molecules with empty space 'margin' on both sides."""
    shift = margin + CELL * np.repeat(np.arange(cells), 2)
    return Bag(R=shift + np.tile(POSITION, cells), V=np.tile(VELOCITY, cells),
               Z=np.tile(CHARGE, cells), width=np.tile(WIDTH, cells),
               M=np.tile(MASS, cells), length=cells * CELL + 2 * margin,
               cells=cells)


def derivative(f, q):
    return np.fft.ifft(1j * q * np.fft.fft(f)).real


def on_grid(transform, centre, q):
    """Periodic sum of a function with given Fourier transform."""
    return np.fft.ifft(transform * np.exp(-1j * q * centre)).real / SPACING


def interaction(q, mu):
    """Fourier transform of y; the q = 0 component is dropped if mu = 0."""
    below = q**2 + mu**2
    return np.divide(STRENGTH, below, out=np.zeros_like(below),
                     where=below > 0)


def ion_transform(Z, width, q, mu):
    return -Z * np.exp(-0.5 * (q * width)**2) * interaction(q, mu)


def density_fields(n, q, mu):
    slope = derivative(n, q)
    v_h = np.fft.ifft(interaction(q, mu) * np.fft.fft(n)).real
    f_xc = -0.5 * LOCAL * n**2 + 0.5 * GRAD * slope**2 / (1 + n)
    f_slope = GRAD * slope / (1 + n)
    v_xc = (-LOCAL * n - 0.5 * GRAD * slope**2 / (1 + n)**2
            - derivative(f_slope, q))
    return v_h, f_xc, f_slope, v_xc


def ground_state(ions, R, mu, guess=None):
    """Self-consistent ground state with Anderson mixing."""
    points = int(round(ions.length / SPACING))
    q = 2 * np.pi * np.fft.fftfreq(points, SPACING)
    kinetic = np.fft.ifft(0.5 * q[:, None]**2
                          * np.fft.fft(np.eye(points), axis=0), axis=0).real
    kinetic = 0.5 * (kinetic + kinetic.T)
    v_ion = sum(on_grid(ion_transform(Z, w, q, mu), r, q)
                for Z, w, r in zip(ions.Z, ions.width, R))
    occupied = int(round(ions.Z.sum() / 2))
    if guess is None:
        n = sum(on_grid(Z * np.exp(-0.4 * q**2), r, q)
                for Z, r in zip(ions.Z, R))
    else:
        n = guess.copy()
    old_n, old_res = [], []
    for _ in range(300):
        v_h, f_xc, f_slope, v_xc = density_fields(n, q, mu)
        v = v_ion + v_h + v_xc
        H = kinetic + np.diag(v)
        eps, phi = eigh(H, subset_by_index=[0, occupied])
        gap = eps[occupied] - eps[occupied - 1]
        eps, phi = eps[:occupied], phi[:, :occupied] / np.sqrt(SPACING)
        res = 2 * np.sum(phi**2, axis=1) - n
        if np.max(np.abs(res)) < 1e-10:
            break
        new = n + 0.4 * res
        if old_n:
            d_n = np.array([n - a for a in old_n]).T
            d_res = np.array([res - a for a in old_res]).T
            c = np.linalg.lstsq(d_res, res, rcond=None)[0]
            new = new - d_n @ c - 0.4 * (d_res @ c)
        old_n, old_res = (old_n + [n])[-8:], (old_res + [res])[-8:]
        n = new
    else:
        raise RuntimeError("self-consistency not reached")
    return Bag(n=n, q=q, H=H, v=v, v_h=v_h, f_xc=f_xc, f_slope=f_slope,
               v_xc=v_xc, eps=eps, phi=phi, gap=gap,
               P=SPACING * phi @ phi.T, x=SPACING * np.arange(points))


def sternheimer(state, source):
    """Solve (H - eps_v) y_v = P_c source_v inside the empty space."""
    one = np.eye(len(state.n))
    P_c = one - state.P
    lift = 2 * (state.eps[-1] - state.eps[0]) + 1.0
    columns = [np.linalg.solve(state.H - e * one + lift * state.P, P_c @ s)
               for e, s in zip(state.eps, source.T)]
    return P_c @ np.array(columns).T


def ionic_pair_sum(ions, mu):
    """Sum over all ions and images of Z Z' y(d) (1 + mu d)."""
    if mu == 0:
        # its transform is 2 STRENGTH mu^2/(q^2+mu^2)^2: zero for q != 0
        return np.zeros_like(ions.R)
    reach = int(np.ceil(40 / (mu * ions.length))) + 1
    images = ions.length * np.arange(-reach, reach + 1)
    dist = np.abs(ions.R[:, None, None] - ions.R[None, :, None] + images)
    pair = STRENGTH / (2 * mu) * np.exp(-mu * dist) * (1 + mu * dist)
    return ions.Z * np.einsum('ijk,j->i', pair, ions.Z)


def periodic_flux(ions, mu):
    """The five flux terms, evaluated with periodic quantities only."""
    mid = ground_state(ions, ions.R, mu)
    plus = ground_state(ions, ions.R + DT * ions.V, mu, mid.n)
    minus = ground_state(ions, ions.R - DT * ions.V, mu, mid.n)
    q = mid.q
    P_dot = (plus.P - minus.P) / (2 * DT)
    n_dot = (plus.n - minus.n) / (2 * DT)
    vh_dot = (plus.v_h - minus.v_h) / (2 * DT)
    v_dot = (plus.v - minus.v) / (2 * DT)
    phi_dot = P_dot @ mid.phi
    phi_dot = phi_dot - mid.P @ phi_dot
    slopes = np.array([derivative(f, q) for f in mid.phi.T]).T
    xi = sternheimer(mid, -slopes)
    weighted = mid.H @ phi_dot + phi_dot * mid.eps
    j_ks = 2 * SPACING * np.sum(xi * weighted)
    j_h = SPACING * np.sum(vh_dot * derivative(mid.v_h, q)) / STRENGTH
    j_ext = 0.0
    for Z, w, r, vel in zip(ions.Z, ions.width, ions.R, ions.V):
        # transform of -x dv/dx, the velocity-weighted first moment
        moment = ion_transform(Z, w, q, mu) * (
            1 - (q * w)**2 - 2 * q**2 * interaction(q, mu) / STRENGTH)
        j_ext += vel * SPACING * np.sum(mid.n * on_grid(moment, r, q))
    j_ion = np.sum(ions.V * (0.5 * ions.M * ions.V**2
                             + 0.5 * ionic_pair_sum(ions, mu)))
    j_xc = -SPACING * np.sum(n_dot * mid.f_slope)
    return Bag(terms=np.array([j_ks, j_h, j_ext, j_ion, j_xc]), mid=mid,
               xi=xi, phi_dot=phi_dot, P_dot=P_dot, v_dot=v_dot,
               weighted=weighted)


def flux_from_definition(ions, mu):
    """Time derivative of the first moment of the energy density."""
    mid = ground_state(ions, ions.R, mu)
    d = ions.R[:, None] - ions.R[None, :]
    pair_force = (np.outer(ions.Z, ions.Z) * np.sign(d)
                  * STRENGTH / 2 * np.exp(-mu * np.abs(d)))
    electronic = np.array([
        SPACING * np.sum(mid.n * on_grid(
            1j * mid.q * ion_transform(Z, w, mid.q, mu), r, mid.q))
        for Z, w, r in zip(ions.Z, ions.width, ions.R)])
    force = pair_force.sum(axis=1) + electronic
    moments, totals = [], []
    for sign in (1, -1):
        R = ions.R + sign * DT * ions.V
        V = ions.V + sign * DT * force / ions.M
        s = ground_state(ions, R, mu, mid.n)
        e = (2 * np.sum(s.phi * (s.H @ s.phi), axis=1)
             - 0.5 * s.n * s.v_h + s.f_xc - s.v_xc * s.n)
        y = STRENGTH / (2 * mu) * np.exp(-mu * np.abs(R[:, None] - R))
        e_ion = 0.5 * ions.M * V**2 + 0.5 * ions.Z * (y @ ions.Z)
        centre = ions.length / 2
        moments.append(SPACING * np.sum((s.x - centre) * e)
                       + np.sum((R - centre) * e_ion))
        totals.append(SPACING * np.sum(e) + np.sum(e_ion))
    return ((moments[0] - moments[1]) / (2 * DT),
            (totals[0] - totals[1]) / (2 * DT), np.sum(np.abs(ions.V * force)))


def relative(a, b):
    return np.linalg.norm(a - b) / np.linalg.norm(b)


NAMES = ["J_KS", "J_H", "J'_0", "J_0", "J_XC"]
UNIT = "1e-3 hartree bohr/a.t.u."
MU = 1.0

# Three-dimensional Coulomb identity for two moving Gaussian charges
t, wt = np.polynomial.legendre.leggauss(240)
t, wt = 0.5 * (t + 1), 0.5 * wt
c, wc = np.polynomial.legendre.leggauss(80)
radius = (2 * t / (1 - t))[:, None]
volume = 2 * np.pi * radius**2 * (2 * wt / (1 - t)**2)[:, None] * wc
z, rho2 = radius * c, radius**2 * (1 - c**2)
n3 = n3_dot = v3 = v3_dot = v3_z = 0.0
for amount, z0, w, vel in ((1.0, -0.6, 0.7, 1.0), (0.7, 0.8, 1.0, -0.5)):
    s = np.sqrt(rho2 + (z - z0)**2)
    bell = np.exp(-0.5 * (s / w)**2)
    dens = amount * bell / (2 * np.pi * w**2)**1.5
    pot = amount * erf(s / (np.sqrt(2) * w)) / s
    pot_z = (amount * np.sqrt(2 / np.pi) / w * bell - pot) * (z - z0) / s**2
    n3, v3, v3_z = n3 + dens, v3 + pot, v3_z + pot_z
    n3_dot = n3_dot + vel * dens * (z - z0) / w**2
    v3_dot = v3_dot - vel * pot_z
hartree_direct = 0.5 * np.sum(volume * z * (n3 * v3_dot - n3_dot * v3))
hartree_formula = np.sum(volume * v3_dot * v3_z) / (4 * np.pi)
assert abs(hartree_direct - hartree_formula) < 1e-6 * abs(hartree_direct)

# Isolated molecule: x is usable, so every ingredient can be checked directly
molecule = make_chain(1, 22.5)
single = periodic_flux(molecule, MU)
defined, drift, power = flux_from_definition(molecule, MU)
mol_total = single.terms.sum()
mol_scale = np.max(np.abs(single.terms))
assert abs(drift) < 1e-3 * power
assert abs(defined - mol_total) < 1e-4 * mol_scale
x_mid = single.mid.x - molecule.length / 2
x_phi = x_mid[:, None] * single.mid.phi
x_phi = x_phi - single.mid.P @ x_phi
mol_xi_error = relative(single.xi, x_phi)
assert mol_xi_error < 1e-4
trace_ks = 2 * np.sum(x_mid * np.diag(single.mid.H @ single.P_dot))
assert abs(trace_ks - single.terms[0]) < 1e-4 * mol_scale

# Bulk chain against the growth of the flux of finite chains
bulk_ions = make_chain(8, 0.0)
bulk = periodic_flux(bulk_ions, MU)
bulk_terms = bulk.terms / bulk_ions.cells
bulk_total = bulk_terms.sum()
bulk_scale = np.max(np.abs(bulk_terms))
short = flux_from_definition(make_chain(7, 12.5), MU)
long = flux_from_definition(make_chain(8, 12.5), MU)
growth = long[0] - short[0]
mismatch = abs(growth - bulk_total)
assert abs(short[1]) < 1e-3 * short[2] and abs(long[1]) < 1e-3 * long[2]
assert bulk.mid.gap > 0.1
assert mismatch < 1e-3 * bulk_scale
assert np.min(np.abs(bulk_terms)) > 10 * mismatch

# Sternheimer vector against the k-derivative of the occupied projector
mid = bulk.mid
size, k = len(mid.n), 1e-3
gradient = np.fft.ifft(1j * mid.q[:, None] * np.fft.fft(np.eye(size), axis=0),
                       axis=0).real
projectors = []
for kk in (k, -k):
    H_k = mid.H - 1j * kk * gradient + 0.5 * kk**2 * np.eye(size)
    u = eigh(H_k, subset_by_index=[0, len(mid.eps) - 1])[1]
    projectors.append(u @ u.conj().T)
xi_k = 1j * (projectors[0] - projectors[1]) @ mid.phi / (2 * k)
xi_k = xi_k - mid.P @ xi_k
k_error = relative(bulk.xi, xi_k)
assert k_error < 1e-4

# Orbital response from its own Sternheimer equation
response = sternheimer(mid, -bulk.v_dot[:, None] * mid.phi)
response_error = relative(response, bulk.phi_dot)
assert response_error < 1e-4

# A sawtooth position gives a result that depends on where it is cut
local_ks = 2 * SPACING * np.sum(mid.phi * bulk.weighted, axis=1)
cuts = SPACING * (np.arange(int(round(CELL / SPACING))) - 0.5)
sawtooth = np.array([np.sum(np.mod(mid.x - cut, bulk_ions.length) * local_ks)
                     for cut in cuts]) / bulk_ions.cells
assert np.ptp(sawtooth) > 0.1 * abs(bulk_terms[0])

# Long-range limit: single terms diverge, while the neutral sum, a power
# series in mu^2, must extrapolate to the separate Coulomb calculation
scan_mu = np.array([0.2, 0.1, 0.05])
scan = [periodic_flux(bulk_ions, m).terms / bulk_ions.cells for m in scan_mu]
scan_total = np.array([s.sum() for s in scan])
coulomb_terms = periodic_flux(bulk_ions, 0.0).terms / bulk_ions.cells
coulomb_total = coulomb_terms.sum()
coulomb_scale = np.max(np.abs(coulomb_terms))
series = np.linalg.solve(np.vander(scan_mu**2, 3, increasing=True), scan_total)
ratio = (scan_total[0] - scan_total[1]) / (scan_total[1] - scan_total[2])
assert abs(scan[2][2] / scan[1][2]) > 3.5
assert abs(scan[2][3] / scan[1][3]) > 3.5
assert abs(series[0] - coulomb_total) < 1e-4 * coulomb_scale
assert abs(scan_total[2] - coulomb_total) < 1e-2 * coulomb_scale

hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0] * 1e10
time_fs = physical_constants["atomic unit of time"][0] * 1e15
to_ev = hartree_ev * bohr_angstrom / time_fs

print(f"interaction strength {STRENGTH:.1f} hartree/bohr, mu {MU:.1f} 1/bohr")
print(f"functional: LOCAL {LOCAL:.1f}, GRAD {GRAD:.1f} (atomic units)")
print(f"cell length {CELL:.2f} bohr, grid spacing {SPACING:.2f} bohr")
print(f"ion charges {CHARGE[0]:.1f}, {CHARGE[1]:.1f} e")
print(f"ion widths {WIDTH[0]:.1f}, {WIDTH[1]:.1f} bohr")
print(f"ion positions {POSITION[0]:.2f}, {POSITION[1]:.2f} bohr")
print(f"ion masses {MASS[0]:.0f}, {MASS[1]:.0f} electron masses")
print(f"ion velocities {VELOCITY[0]*1e3:.1f}, {VELOCITY[1]*1e3:.1f} "
      "1e-3 bohr/a.t.u.")
print(f"time step of differences {DT:.1f} a.t.u.")
print(f"3D Hartree flux, first moment: {hartree_direct:.8f} a.u.")
print(f"3D Hartree flux, gradient form: {hartree_formula:.8f} a.u.")
print("fluxes below in", UNIT)
for name, value in zip(NAMES, single.terms):
    print(f"molecule {name}: {value*1e3:.6f}")
print(f"molecule sum of terms: {mol_total*1e3:.6f}")
print(f"molecule from definition: {defined*1e3:.6f}")
print(f"molecule J_KS as trace with x: {trace_ks*1e3:.6f}")
print(f"molecule relative error of P_c x phi: {mol_xi_error:.1e}")
print(f"bulk supercell: {bulk_ions.cells} cells, gap {mid.gap:.4f} hartree")
for name, value in zip(NAMES, bulk_terms):
    print(f"bulk per cell {name}: {value*1e3:.6f}")
print(f"bulk per cell sum of terms: {bulk_total*1e3:.6f}")
print(f"finite chain, 7 molecules: {short[0]*1e3:.6f}")
print(f"finite chain, 8 molecules: {long[0]*1e3:.6f}")
print(f"growth per added molecule: {growth*1e3:.6f}")
print(f"bulk minus growth, magnitude: {mismatch*1e3:.1e}")
print(f"bulk flux per cell: {bulk_total*to_ev:.5f} eV angstrom/fs")
print(f"Sternheimer vs k-derivative, relative error: {k_error:.1e}")
print(f"orbital response, relative error: {response_error:.1e}")
print(f"sawtooth J_KS per cell, lowest cut: {sawtooth.min()*1e3:.6f}")
print(f"sawtooth J_KS per cell, highest cut: {sawtooth.max()*1e3:.6f}")
for m, terms in zip(scan_mu, scan):
    print(f"mu {m:.2f} 1/bohr: J'_0 {terms[2]*1e3:.4f}, "
          f"J_0 {terms[3]*1e3:.4f}, sum {terms.sum()*1e3:.6f}")
print(f"sum extrapolated to mu = 0: {series[0]*1e3:.6f}")
print(f"sum computed at mu = 0, q = 0 dropped: {coulomb_total*1e3:.6f}")
print(f"three-point fit coefficients: mu^2 {series[1]*1e3:.4f} (x bohr^2), "
      f"mu^4 {series[2]*1e3:.4f} (x bohr^4)")
print(f"ratio of successive changes of the sum: {ratio:.3f}")
print("all assertions hold")
```

Running it gives:

```
interaction strength 4.0 hartree/bohr, mu 1.0 1/bohr
functional: LOCAL 1.0, GRAD 0.2 (atomic units)
cell length 5.00 bohr, grid spacing 0.25 bohr
ion charges 1.2, 0.8 e
ion widths 0.5, 0.7 bohr
ion positions 1.75, 3.25 bohr
ion masses 2000, 4000 electron masses
ion velocities 1.0, -0.4 1e-3 bohr/a.t.u.
time step of differences 1.0 a.t.u.
3D Hartree flux, first moment: -0.27476076 a.u.
3D Hartree flux, gradient form: -0.27476076 a.u.
fluxes below in 1e-3 hartree bohr/a.t.u.
molecule J_KS: -0.183976
molecule J_H: -0.398148
molecule J'_0: -0.761480
molecule J_0: 1.506179
molecule J_XC: 0.063801
molecule sum of terms: 0.226377
molecule from definition: 0.226377
molecule J_KS as trace with x: -0.183976
molecule relative error of P_c x phi: 4.7e-09
bulk supercell: 8 cells, gap 0.3199 hartree
bulk per cell J_KS: -0.288376
bulk per cell J_H: -0.269863
bulk per cell J'_0: -1.093361
bulk per cell J_0: 1.689071
bulk per cell J_XC: 0.070126
bulk per cell sum of terms: 0.107598
finite chain, 7 molecules: 0.913962
finite chain, 8 molecules: 1.021716
growth per added molecule: 0.107754
bulk minus growth, magnitude: 1.6e-04
bulk flux per cell: 0.06405 eV angstrom/fs
Sternheimer vs k-derivative, relative error: 5.2e-06
orbital response, relative error: 4.3e-07
sawtooth J_KS per cell, lowest cut: -0.294024
sawtooth J_KS per cell, highest cut: 0.386289
mu 0.20 1/bohr: J'_0 -34.1795, J_0 35.2273, sum 0.154465
mu 0.10 1/bohr: J'_0 -139.7332, J_0 140.8077, sum 0.155184
mu 0.05 1/bohr: J'_0 -562.1212, J_0 563.2026, sum 0.155342
sum extrapolated to mu = 0: 0.155392
sum computed at mu = 0, q = 0 dropped: 0.155392
three-point fit coefficients: mu^2 -0.0201 (x bohr^2), mu^4 -0.0771 (x bohr^4)
ratio of successive changes of the sum: 4.549
all assertions hold
```
